# Melting voltage of a symmetric gold constriction: verification in Python

```python
# Result under test: a metallic constriction between two leads at temperature T0,
# carrying a steady current under voltage V, has a hottest point Tm given by
#     V^2 = 4 L (Tm^2 - T0^2),   L = (pi^2/3) (kB/e)^2,
# if transport is diffusive and kappa = L sigma T (Wiedemann-Franz law).
# kappa: heat conductivity, sigma: electrical conductivity, phi: potential.
# Scaled variables in the solvers: t = T/T0, u = phi/(sqrt(L) T0).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.sparse import diags
from scipy.sparse.linalg import spsolve

# ---------- inputs ----------
T0 = 300.0             # lead temperature, K
T_MELT = 1337.0        # melting point of gold, K
RADIUS = 1.0e-6        # contact radius, m
RHO0 = 2.2e-8          # rough resistivity of gold at T0, ohm m
PATH0 = 38e-9          # rough electron mean free path at T0, m
KAPPA_LAT0 = 2.0       # rough lattice heat conductivity at T0, W/(m K)
SEEBECK0 = 2.0e-6      # rough thermopower at T0, V/K
E_FERMI = 5.5          # rough Fermi energy, eV
G_EP = 2.0e16          # rough electron-phonon coupling, W/(m^3 K)
T_SOFT = 370.0         # rough softening temperature, K

kb_over_e = const.k / const.e
lorenz = np.pi**2 / 3 * kb_over_e**2


def voltage_for(t_hot, t_lead=T0, lor=lorenz):
    return np.sqrt(4 * lor * (t_hot**2 - t_lead**2))


def hottest_for(volt):
    return np.sqrt(T0**2 + volt**2 / (4 * lorenz))


# ---------- Lorenz number from the Fermi-function integrals ----------
def minus_df(x):
    return 0.25 / np.cosh(x / 2)**2


def lorenz_from_integrals(spectral):
    k0, k1, k2 = [quad(lambda x: x**n * spectral(x) * minus_df(x), -40, 40,
                       points=[0.0], epsabs=1e-12, limit=200)[0]
                  for n in range(3)]
    return kb_over_e**2 * (k2 / k0 - (k1 / k0)**2)


lorenz_quad = lorenz_from_integrals(lambda x: 1.0)
assert abs(lorenz_quad / lorenz - 1) < 1e-8
eta = E_FERMI / (kb_over_e * T_MELT)
lorenz_finite = lorenz_from_integrals(lambda x: (1 + x / eta)**1.5)
degeneracy_shift = lorenz_finite / lorenz - 1
assert abs(degeneracy_shift) < 0.01

# ---------- asymmetric neck: coupled charge and heat equations ----------
v_melt = voltage_for(T_MELT)
v_scaled = v_melt / (np.sqrt(lorenz) * T0)


def area(x):
    return 0.1 + (x - 0.3)**2


def solve_neck(volt, power, lattice=0.0, seebeck=0.0):
    """sigma ~ t^-power; returns peak t and scaled current."""
    x = np.linspace(-1, 1, 101)
    y = np.vstack([np.ones_like(x), np.zeros_like(x), -volt * x / 16])
    par = np.array([0.1])
    for v in volt * np.linspace(0.125, 1, 8):   # raise the voltage in steps
        def slopes(x, y, p):
            t, q, u = y
            sigma = t**(-power)
            kappa = sigma * t * (1 + lattice / t)
            dt = -q / (kappa * area(x))
            field = p[0] / (sigma * area(x))
            return np.vstack([dt, p[0] * field - p[0] * seebeck * t * dt,
                              -field - seebeck * t * dt])

        def ends(a, b, p):
            return np.array([a[0] - 1, b[0] - 1, a[2] - v / 2, b[2] + v / 2])

        sol = solve_bvp(slopes, ends, x, y, p=par, tol=1e-7, max_nodes=20000)
        assert sol.success, sol.message
        x, y, par = sol.x, sol.y, sol.p
    fine = np.linspace(-1, 1, 20001)
    return sol.sol(fine)[0].max(), par[0]


peak_metal, current_metal = solve_neck(v_scaled, 1.0)
peak_const, current_const = solve_neck(v_scaled, 0.0)
assert abs(peak_metal * T0 - T_MELT) < 0.05
assert abs(peak_const * T0 - T_MELT) < 0.05
shape_integral = quad(lambda x: 1 / area(x), -1, 1)[0]
assert abs(current_metal * shape_integral
           / (2 * np.arccos(T0 / T_MELT)) - 1) < 1e-4

# lattice heat conduction: general relation V^2/8 = integral of kappa*rho dT
lam = KAPPA_LAT0 * RHO0 / (lorenz * T0)
peak_lat, _ = solve_neck(v_scaled, 1.0, lattice=lam)
integral = quad(lambda t: t + lam, 1, peak_lat)[0]
assert abs(8 * integral / v_scaled**2 - 1) < 1e-4
assert peak_lat < peak_metal
# thermopower proportional to T
peak_thom, _ = solve_neck(v_scaled, 1.0, seebeck=SEEBECK0 / np.sqrt(lorenz))
assert abs(peak_thom - peak_metal) * T0 < 5


# ---------- two dimensions: off-centre channel, two meshes ----------
def solve_field(coef, left, right, source):
    """div(coef grad f) + source = 0; f fixed at x ends, no flux at y ends."""
    n = coef.shape[1]
    cx = (coef[1:] + coef[:-1]) / 2
    cy = (coef[1:-1, 1:] + coef[1:-1, :-1]) / 2
    main = cx[:-1] + cx[1:]
    main[:, :-1] += cy
    main[:, 1:] += cy
    off_x = -cx[1:-1].ravel()
    off_y = np.zeros((n - 1, n))
    off_y[:, :-1] = -cy
    off_y = off_y.ravel()[:-1]
    rhs = source[1:-1] / n**2
    rhs[0] += cx[0] * left
    rhs[-1] += cx[-1] * right
    matrix = diags([main.ravel(), off_x, off_x, off_y, off_y],
                   [0, n, -n, 1, -1], format="csc")
    full = np.empty((n + 1, n))
    full[0], full[-1] = left, right
    full[1:-1] = spsolve(matrix, rhs.ravel()).reshape(n - 1, n)
    return full


def plane_error(n):
    """largest departure of t from the predicted function of u, over peak t"""
    x = np.linspace(0, 1, n + 1)[:, None]
    y = ((np.arange(n) + 0.5) / n)[None, :]
    barrier = np.exp(-((x - 0.45) / 0.2)**2)
    channel = np.exp(-((y - 0.6) / 0.25)**2)
    local = np.exp(-3 * barrier * (1 - channel))
    t = np.ones((n + 1, n))
    change = 1.0
    for _ in range(60):
        sigma = local / t
        u = solve_field(sigma, v_scaled / 2, -v_scaled / 2, np.zeros_like(t))
        ux = np.gradient(u, 1 / n, axis=0)
        padded = np.pad(u, ((0, 0), (1, 1)), mode="edge")
        uy = (padded[:, 2:] - padded[:, :-2]) * n / 2
        t_new = solve_field(sigma * t, 1.0, 1.0, sigma * (ux**2 + uy**2))
        change = np.abs(t_new - t).max()
        t = (t + t_new) / 2
        if change < 1e-6:
            break
    assert change < 1e-6
    predicted = np.sqrt(1 + v_scaled**2 / 4 - u**2)
    return np.abs(t - predicted).max() / predicted.max()


error_coarse, error_fine = plane_error(36), plane_error(72)
assert error_fine < 0.02                  # discretization error of the mesh
assert error_fine < 0.4 * error_coarse    # and it shrinks with the mesh


# ---------- circular opening: potential and resistance rho/(2a) ----------
def opening_potential(r, z):              # unit radius, unit total voltage
    d = r**2 + z**2 - 1
    return np.arctan(np.sqrt((d + np.sqrt(d**2 + 4 * z**2)) / 2)) / np.pi


r, z, h = 0.7, 0.5, 1e-3
f = opening_potential
laplacian = ((f(r + h, z) + f(r - h, z) + f(r, z + h) + f(r, z - h)
              - 4 * f(r, z)) / h**2 + (f(r + h, z) - f(r - h, z)) / (2 * h * r))
assert abs(laplacian) < 1e-4


def radial_flux(angle, big=2.0, d=1e-4):
    s, c = np.sin(angle), np.cos(angle)
    slope = (f((big + d) * s, (big + d) * c)
             - f((big - d) * s, (big - d) * c)) / (2 * d)
    return 2 * np.pi * big**2 * s * slope


opening_conductance = quad(radial_flux, 0, np.pi / 2)[0]
assert abs(opening_conductance - 2) < 1e-5

# ---------- the gold contact ----------
r_cold = RHO0 / (2 * RADIUS)
current = (2 * RADIUS * T0 / RHO0 * 2 * np.sqrt(lorenz)
           * np.arccos(T0 / T_MELT))
r_hot = v_melt / current
power_in = current * v_melt
rho_melt = RHO0 * T_MELT / T0
density = current / (2 * np.pi * RADIUS**2)      # at the centre of the opening
heating = density**2 * rho_melt
gap_limit = heating / G_EP
lattice_share = (KAPPA_LAT0 * T0 / T_MELT) / (lorenz * T_MELT / rho_melt)
radiated = 2 * np.pi * (10 * RADIUS)**2 * const.sigma * T_MELT**4
assert 0.405 < v_melt < 0.415

print(f"Lead temperature: {T0:.0f} K")
print(f"Melting point of gold: {T_MELT:.0f} K")
print(f"kB/e: {kb_over_e*1e6:.3f} uV/K")
print(f"Lorenz number, formula: {lorenz*1e8:.4f} e-8 V^2/K^2")
print(f"Lorenz number, quadrature: {lorenz_quad*1e8:.4f} e-8 V^2/K^2")
print(f"sqrt(Tm^2 - T0^2): {np.sqrt(T_MELT**2-T0**2):.1f} K")
print(f"MELTING VOLTAGE: {v_melt:.4f} V = {v_melt*1e3:.1f} mV")
print(f"Same with leads at 0 K: {voltage_for(T_MELT, 0.0):.4f} V")
for volt in (0.1, 0.2, 0.3, 0.4):
    print(f"Hottest point at {volt:.1f} V: {hottest_for(volt):.0f} K")
print(f"Softening temperature (rough): {T_SOFT:.0f} K")
print(f"Softening voltage: {voltage_for(T_SOFT):.3f} V")
print("-- numerical solutions at the melting voltage --")
print(f"Neck, resistivity ~ T, peak: {peak_metal*T0:.2f} K")
print(f"Neck, constant resistivity, peak: {peak_const*T0:.2f} K")
print(f"Plane, error of T(phi)/Tm, 36 mesh: {error_coarse*100:.3f} %")
print(f"Plane, error of T(phi)/Tm, 72 mesh: {error_fine*100:.3f} %")
print(f"Opening, conductance/(sigma a): {opening_conductance:.5f}")
print("-- gold contact, rough material values --")
print(f"Contact radius: {RADIUS*1e6:.1f} um")
print(f"Resistivity at 300 K: {RHO0*1e9:.0f} nohm m")
print(f"Resistivity at melting, linear law: {rho_melt*1e9:.0f} nohm m")
print(f"Cold resistance: {r_cold*1e3:.1f} mohm")
print(f"Hot resistance: {r_hot*1e3:.1f} mohm")
print(f"Hot/cold resistance ratio: {r_hot/r_cold:.2f}")
print(f"Current at melting voltage: {current:.1f} A")
print(f"Power at melting voltage: {power_in:.2f} W")
print(f"Current density at centre: {density:.2e} A/m^2")
print("-- size of neglected effects --")
shift_l = voltage_for(T_MELT, lor=1.05 * lorenz) - v_melt
print(f"Voltage shift, L larger by 5 %: {shift_l*1e3:+.1f} mV")
shift_t = voltage_for(T_MELT, t_lead=T0 + 50) - v_melt
print(f"Voltage shift, leads 50 K warmer: {shift_t*1e3:+.1f} mV")
print(f"Lattice conductivity at 300 K: {KAPPA_LAT0:.1f} W/(m K)")
print(f"Peak shift, lattice conduction: {(peak_lat-peak_metal)*T0:+.2f} K")
print(f"Thermopower at 300 K: {SEEBECK0*1e6:.1f} uV/K")
print(f"Peak shift, Thomson effect: {(peak_thom-peak_metal)*T0:+.2f} K")
print(f"Fermi energy: {E_FERMI:.1f} eV")
print(f"Change of L at Tm, degeneracy: {degeneracy_shift*100:+.3f} %")
print(f"Mean free path at 300 K: {PATH0*1e9:.0f} nm")
print(f"Mean free path/radius at 300 K: {PATH0/RADIUS:.3f}")
print(f"Mean free path/radius at Tm: {PATH0*T0/T_MELT/RADIUS:.4f}")
print(f"Electron-phonon coupling: {G_EP:.1e} W/(m^3 K)")
print(f"Electron-lattice gap, all heat via lattice: {gap_limit:.1f} K")
print(f"Lattice share of heat flow at Tm: {lattice_share*100:.2f} %")
print(f"Electron-lattice gap, with that share: {gap_limit*lattice_share:.3f} K")
print(f"Radiated/electrical power, 10 um patches: {radiated/power_in:.1e}")
print("every check passed")
```

Running it gives:

```
Lead temperature: 300 K
Melting point of gold: 1337 K
kB/e: 86.173 uV/K
Lorenz number, formula: 2.4430 e-8 V^2/K^2
Lorenz number, quadrature: 2.4430 e-8 V^2/K^2
sqrt(Tm^2 - T0^2): 1302.9 K
MELTING VOLTAGE: 0.4073 V = 407.3 mV
Same with leads at 0 K: 0.4179 V
Hottest point at 0.1 V: 439 K
Hottest point at 0.2 V: 707 K
Hottest point at 0.3 V: 1005 K
Hottest point at 0.4 V: 1314 K
Softening temperature (rough): 370 K
Softening voltage: 0.068 V
-- numerical solutions at the melting voltage --
Neck, resistivity ~ T, peak: 1337.00 K
Neck, constant resistivity, peak: 1337.00 K
Plane, error of T(phi)/Tm, 36 mesh: 0.996 %
Plane, error of T(phi)/Tm, 72 mesh: 0.253 %
Opening, conductance/(sigma a): 2.00000
-- gold contact, rough material values --
Contact radius: 1.0 um
Resistivity at 300 K: 22 nohm m
Resistivity at melting, linear law: 98 nohm m
Cold resistance: 11.0 mohm
Hot resistance: 35.5 mohm
Hot/cold resistance ratio: 3.23
Current at melting voltage: 11.5 A
Power at melting voltage: 4.67 W
Current density at centre: 1.82e+12 A/m^2
-- size of neglected effects --
Voltage shift, L larger by 5 %: +10.1 mV
Voltage shift, leads 50 K warmer: -3.9 mV
Lattice conductivity at 300 K: 2.0 W/(m K)
Peak shift, lattice conduction: -1.40 K
Thermopower at 300 K: 2.0 uV/K
Peak shift, Thomson effect: -0.11 K
Fermi energy: 5.5 eV
Change of L at Tm, degeneracy: -0.151 %
Mean free path at 300 K: 38 nm
Mean free path/radius at 300 K: 0.038
Mean free path/radius at Tm: 0.0085
Electron-phonon coupling: 2.0e+16 W/(m^3 K)
Electron-lattice gap, all heat via lattice: 16.3 K
Lattice share of heat flow at Tm: 0.13 %
Electron-lattice gap, with that share: 0.022 K
Radiated/electrical power, 10 um patches: 2.4e-05
every check passed
```
